# Total spin of two opposite-spin electrons in overlapping vacancy orbitals: a program that tests the result

```python
"""
Result under test: a determinant with a spin-up electron in orbital a and a
spin-down electron in orbital b has <S^2> = (1 - |s|^2) hbar^2, s = <a|b>.
For s = 0.6 the value is 0.64 hbar^2.
Symbols: d = vacancy separation, w = Gaussian orbital width (nm),
orbital = exp(-r^2/(2 w^2)) divided by its norm; energies in eV, spin in hbar.
The example has two electrons in two neighbouring oxygen vacancies of a rigid
MgO-like point-ion lattice. The value 0.64 is computed from explicit spin matrices.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf

overlap = 0.6
d = 0.30
temperature = 300.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
kinetic_unit = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
w = d / (2 * np.sqrt(np.log(1 / overlap)))

# Two-electron space: (orbital x spin) for electron 1, then for electron 2.
I2, I4 = np.eye(2), np.eye(4)
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
S2 = np.zeros((16, 16), complex)
for component in (sx, sy, sz):
    one = np.kron(I2, component)
    total = np.kron(one, I4) + np.kron(I4, one)
    S2 += total @ total
up, down = I2


def determinant(a, b):
    first, second = np.kron(a, up), np.kron(b, down)
    return (np.kron(first, second) - np.kron(second, first)) / np.sqrt(2)


def expect(operator, state):
    return np.vdot(state, operator @ state).real


# General complex orbitals, and the two limiting cases.
rng = np.random.default_rng(4)
for trial in range(20):
    a, b = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
    a, b = a / np.linalg.norm(a), b / np.linalg.norm(b)
    state = determinant(a, b)
    assert abs(np.vdot(state, state) - 1) < 1e-12
    assert abs(expect(S2, state) - (1 - abs(np.vdot(a, b))**2)) < 1e-12
assert abs(expect(S2, determinant(up, up))) < 1e-12
assert abs(expect(S2, determinant(up, down)) - 1) < 1e-12

# Vacancy orbitals expressed in the orthonormal even and odd combinations.
orb_a = np.array([np.sqrt((1 + overlap) / 2), np.sqrt((1 - overlap) / 2)])
orb_b = orb_a * np.array([1, -1])
psi = determinant(orb_a, orb_b)
spin_value = expect(S2, psi)
assert abs(spin_value - 0.64) < 1e-12
s1s2 = sum(np.kron(np.kron(I2, m), np.kron(I2, m)) for m in (sx, sy, sz))
z_part = 2 * expect(np.kron(np.kron(I2, sz), np.kron(I2, sz)), psi)
flip_part = 2 * expect(s1s2, psi) - z_part
assert abs(z_part + 0.5) < 1e-12
assert abs(flip_part + overlap**2) < 1e-12

# Spin projectors for two electrons; weights from the projected norms.
P_triplet = S2 / 2
P_singlet = np.eye(16) - P_triplet
assert np.allclose(P_triplet @ P_triplet, P_triplet)
weight_s = np.linalg.norm(P_singlet @ psi)**2
weight_t = np.linalg.norm(P_triplet @ psi)**2
assert abs(weight_s - (1 + overlap**2) / 2) < 1e-12
assert abs(weight_t - (1 - overlap**2) / 2) < 1e-12


# Direct quadrature of overlap and kinetic energy for the Gaussians.
def gauss(x, center):
    return np.exp(-(x - center)**2 / (2 * w**2)) / (np.pi * w**2)**0.25


def slope(x, center):
    return -(x - center) / w**2 * gauss(x, center)


def integral(f):
    return quad(f, -2.5, 2.8, points=[0, d], epsabs=1e-11, limit=200)[0]


overlap_num = integral(lambda x: gauss(x, 0) * gauss(x, d))
assert abs(overlap_num - overlap) < 1e-8
t_same = kinetic_unit * 1.5 / w**2
t_cross = kinetic_unit * overlap * (1.5 / w**2 - d**2 / (4 * w**4))
slope_same = integral(lambda x: slope(x, 0)**2)
slope_cross = integral(lambda x: slope(x, 0) * slope(x, d))
t_num = kinetic_unit * (slope_cross + 2 * overlap * slope_same)
assert abs(t_num - t_cross) < 1e-7
assert abs(3 * kinetic_unit * slope_same - t_same) < 1e-7


# Coulomb energy factor (1/nm) of Gaussian charges at distance r.
def smeared(r, length):
    r = np.asarray(r, float)
    safe = np.where(r < 1e-10, 1.0, r)
    return np.where(r < 1e-10, 2 / (np.sqrt(np.pi) * length),
                    erf(safe / length) / safe)


for r in (0.0, d / 2, d):
    for length in (w, np.sqrt(2) * w):
        fourier = 2 / np.pi * quad(
            lambda k: np.exp(-(k * length)**2 / 4) * np.sinc(k * r / np.pi),
            0, 16 / length, limit=200)[0]
        assert abs(fourier - smeared(r, length)) < 1e-7

# Box of point ions, neutral before the two oxygen ions are removed;
# boundary ions carry fractional weights.
spacing = d / np.sqrt(2)
n = 10
long_axis, short_axis = np.arange(-n, n + 2), np.arange(-n, n + 1)


def edge_weights(axis):
    weights = np.ones(len(axis))
    weights[[0, -1]] = 0.5
    return weights


ix, iy, iz = np.meshgrid(long_axis, long_axis, short_axis, indexing="ij")
charge = -2.0 * (-1.0)**(ix + iy + iz) * np.einsum(
    "i,j,k->ijk", edge_weights(long_axis), edge_weights(long_axis),
    edge_weights(short_axis))
vacant = (iz == 0) & (ix == iy) & ((ix == 0) | (ix == 1))
ions = np.stack([ix[~vacant], iy[~vacant], iz[~vacant]], axis=1) * spacing
charge = charge[~vacant]
site = np.array([[0, 0, 0], [1, 1, 0]]) * spacing
odd = np.arange(1, 20, 2)
madelung = 12 * np.pi * sum(
    1 / np.cosh(np.pi / 2 * np.hypot(i, j))**2 for i in odd for j in odd)
for point in site:
    lattice_sum = np.sum(charge / np.linalg.norm(ions - point, axis=1))
    reference = 2 * madelung / spacing + 2 / d
    assert abs(lattice_sum / reference - 1) < 2e-3  # finite ion box

# One- and two-electron integrals over the two vacancy orbitals.
S_ao = np.array([[1, overlap], [overlap, 1]])
T_ao = np.array([[t_same, t_cross], [t_cross, t_same]])
center = (site[:, None] + site[None, :]) / 2
h_ao = T_ao.copy()
for i in range(2):
    for j in range(2):
        distance = np.linalg.norm(ions - center[i, j], axis=1)
        h_ao[i, j] -= coulomb * S_ao[i, j] * np.sum(
            charge * smeared(distance, w))
pair_distance = np.linalg.norm(
    center[:, :, None, None] - center[None, None, :, :], axis=-1)
eri_ao = coulomb * np.einsum("ij,kl->ijkl", S_ao, S_ao) * smeared(
    pair_distance, np.sqrt(2) * w)
C = np.array([[1, 1], [1, -1]]) / np.sqrt(
    2 * np.array([1 + overlap, 1 - overlap]))
assert np.allclose(C.T @ S_ao @ C, I2)
assert np.allclose(C.T @ S_ao[:, 0], orb_a)
h = C.T @ h_ao @ C
eri = np.einsum("ijkl,ip,jq,kr,ls->pqrs", eri_ao, C, C, C, C)
h_spin = np.kron(h, I2)
H = np.kron(h_spin, I4) + np.kron(I4, h_spin)
H = H + np.einsum("pqrs,ab,cd->parcqbsd", eri, I2, I2).reshape(16, 16)
assert np.allclose(H @ S2, S2 @ H)

# Energies of the determinant and of its two spin-projected parts.
E_det = expect(H, psi)
E_s = expect(H, P_singlet @ psi) / weight_s
E_t = expect(H, P_triplet @ psi) / weight_t
J, K = eri_ao[0, 0, 1, 1], eri_ao[0, 1, 1, 0]
for sign, energy in ((1, E_s), (-1, E_t)):
    direct = (h_ao[0, 0] + h_ao[1, 1] + J
              + sign * (2 * overlap * h_ao[0, 1] + K))
    assert abs(direct / (1 + sign * overlap**2) - energy) < 1e-8
raw_gap = E_t - E_det
corrected_gap = 2 * raw_gap / (2 - spin_value)
assert abs(corrected_gap - (E_t - E_s)) < 1e-8

# Best determinant with one up and one down electron in the same space.
angles = np.deg2rad(np.arange(-90, 90, 0.5))
vectors = np.stack([np.cos(angles), np.sin(angles)], axis=1)
density = np.einsum("ip,iq->ipq", vectors, vectors)
one_energy = np.einsum("ipq,pq->i", density, h)
repulsion = np.einsum("ipq,pqrs,jrs->ij", density, eri, density,
                      optimize=True)
energy_map = one_energy[:, None] + one_energy[None, :] + repulsion
ia, ib = np.unravel_index(np.argmin(energy_map), energy_map.shape)
E_best = energy_map[ia, ib]
best_state = determinant(vectors[ia], vectors[ib])
best_spin = abs(expect(S2, best_state))
best_overlap = abs(vectors[ia] @ vectors[ib])
assert abs(expect(H, best_state) - E_best) < 1e-8

# Full diagonalization, separately for singlets and triplets.
swap = np.eye(16).reshape(4, 4, 4, 4).transpose(1, 0, 2, 3).reshape(16, 16)
antisymmetric = (np.eye(16) - swap) / 2


def lowest(projector):
    values, basis = np.linalg.eigh(antisymmetric @ projector)
    basis = basis[:, values > 0.5]
    return np.linalg.eigvalsh(basis.conj().T @ H @ basis)[0]


full_s, full_t = lowest(P_singlet), lowest(P_triplet)
assert min(full_s, full_t) <= E_best + 1e-8
assert E_best <= E_det + 1e-3  # half-degree angular grid
assert full_s <= E_s + 1e-8
assert abs(full_t - E_t) < 1e-8
full_gap = full_t - full_s
kT = const.k * temperature / const.e
shift = min(0.0, full_gap)
singlet_factor = np.exp(shift / kT)
triplet_factor = 3 * np.exp(-(full_gap - shift) / kT)
thermal_spin = 2 * triplet_factor / (singlet_factor + triplet_factor)

# Four-electron check in Fock space: two separate pairs of orbitals.
create_one = np.array([[0, 0], [1, 0]])
parity = np.diag([1, -1])


def creator(mode):
    result = np.eye(1)
    for k in range(8):
        factor = parity if k < mode else create_one if k == mode else I2
        result = np.kron(result, factor)
    return result


create = [creator(mode) for mode in range(8)]
raise_spin = sum(create[2 * p] @ create[2 * p + 1].T for p in range(4))
pair_overlap = 0.999
state = np.eye(256)[0]
for pair, t in enumerate((overlap, pair_overlap)):
    p = 2 * pair
    beta = t * create[2 * p + 1] + np.sqrt(1 - t**2) * create[2 * p + 3]
    state = create[2 * p] @ (beta @ state)
four_spin = np.linalg.norm(raise_spin @ state)**2
assert abs(np.linalg.norm(state) - 1) < 1e-12
assert abs(four_spin - (2 - overlap**2 - pair_overlap**2)) < 1e-12
pair_count = 12
extra_spin = pair_count * (four_spin - spin_value)

step = 0.01
near_s, far_s = np.exp(-np.array([d - step, d + step])**2 / (4 * w**2))

print(f"Orbital overlap s (input): {overlap:.3f}")
print(f"Overlap by quadrature: {overlap_num:.6f}")
print(f"Squared overlap: {overlap**2:.4f}")
print(f"Spin z part of 2 s1.s2: {z_part:.4f} hbar^2")
print(f"Spin flip part of 2 s1.s2: {flip_part:.4f} hbar^2")
print(f"<S^2> from spin matrices: {spin_value:.6f} hbar^2")
print(f"<S^2> in SI units: {spin_value * const.hbar**2:.4e} J^2 s^2")
print(f"Singlet weight: {weight_s:.4f}")
print(f"Triplet weight: {weight_t:.4f}")
print(f"Vacancy separation d (input): {d:.3f} nm")
print(f"Gaussian width w: {w:.4f} nm")
print(f"Cation-anion spacing: {spacing:.4f} nm")
print(f"One-electron energy h_aa: {h_ao[0, 0]:.4f} eV")
print(f"One-electron coupling h_ab: {h_ao[0, 1]:.4f} eV")
print(f"Repulsion J between sites: {J:.4f} eV")
print(f"Exchange integral K: {K:.4f} eV")
print(f"Specified determinant energy: {E_det:.4f} eV")
print(f"Projected singlet energy: {E_s:.4f} eV")
print(f"Projected triplet energy: {E_t:.4f} eV")
print(f"Triplet minus determinant: {raw_gap:.4f} eV")
print(f"Corrected triplet-singlet gap: {corrected_gap:.4f} eV")
print(f"Lowest determinant energy: {E_best:.4f} eV")
print(f"Lowest determinant orbital overlap: {best_overlap:.4f}")
print(f"Lowest determinant <S^2>: {best_spin:.4f} hbar^2")
print(f"Energy lowering by orbital change: {E_det - E_best:.4f} eV")
print(f"Full two-orbital singlet energy: {full_s:.4f} eV")
print(f"Full two-orbital triplet energy: {full_t:.4f} eV")
print(f"Full triplet-singlet gap: {full_gap:.4f} eV")
print(f"Temperature (input): {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Thermal <S^2> of full levels: {thermal_spin:.2e} hbar^2")
print(f"Separation change (input): {step:.3f} nm")
print(f"Overlap at smaller separation: {near_s:.4f}")
print(f"<S^2> at smaller separation: {1 - near_s**2:.4f} hbar^2")
print(f"Overlap at larger separation: {far_s:.4f}")
print(f"<S^2> at larger separation: {1 - far_s**2:.4f} hbar^2")
print(f"Surrounding pairs (assumed): {pair_count}")
print(f"Overlap within each such pair (assumed): {pair_overlap:.4f}")
print(f"Added <S^2> from these pairs: {extra_spin:.4f} hbar^2")
print(f"<S^2> with these pairs: {spin_value + extra_spin:.4f} hbar^2")
print("all assertions hold")
```

Output:

```
Orbital overlap s (input): 0.600
Overlap by quadrature: 0.600000
Squared overlap: 0.3600
Spin z part of 2 s1.s2: -0.5000 hbar^2
Spin flip part of 2 s1.s2: -0.3600 hbar^2
<S^2> from spin matrices: 0.640000 hbar^2
<S^2> in SI units: 7.1176e-69 J^2 s^2
Singlet weight: 0.6800
Triplet weight: 0.3200
Vacancy separation d (input): 0.300 nm
Gaussian width w: 0.2099 nm
Cation-anion spacing: 0.2121 nm
One-electron energy h_aa: -23.3384 eV
One-electron coupling h_ab: -15.3348 eV
Repulsion J between sites: 4.0661 eV
Exchange integral K: 1.9708 eV
Specified determinant energy: -42.6107 eV
Projected singlet energy: -43.4130 eV
Projected triplet energy: -40.9058 eV
Triplet minus determinant: 1.7049 eV
Corrected triplet-singlet gap: 2.5072 eV
Lowest determinant energy: -43.3449 eV
Lowest determinant orbital overlap: 1.0000
Lowest determinant <S^2>: 0.0000 hbar^2
Energy lowering by orbital change: 0.7342 eV
Full two-orbital singlet energy: -43.5001 eV
Full two-orbital triplet energy: -40.9058 eV
Full triplet-singlet gap: 2.5943 eV
Temperature (input): 300 K
Thermal energy kT: 0.02585 eV
Thermal <S^2> of full levels: 1.57e-43 hbar^2
Separation change (input): 0.010 nm
Overlap at smaller separation: 0.6204
<S^2> at smaller separation: 0.6151 hbar^2
Overlap at larger separation: 0.5796
<S^2> at larger separation: 0.6641 hbar^2
Surrounding pairs (assumed): 12
Overlap within each such pair (assumed): 0.9990
Added <S^2> from these pairs: 0.0240 hbar^2
<S^2> with these pairs: 0.6640 hbar^2
all assertions hold
```
